MUTUAL LOCKING OF TWO SPIN-TORQUE OSCILLATORS: LIMITS AND SCALING

Model and conventions

Each nanocontact carries one spin-wave mode with complex amplitude c_j = √p_j exp(iφ_j), j = 1, 2, where p_j is the dimensionless power. The free motion is c_j ∝ exp(−iω_j t), so φ_j rotates at −ω_j. All rates and frequencies are angular unless given in Hz. The two contacts obey

dc_j/dt = −i[ω_j + N(p_j − p₀)]c_j − G(p_j)c_j + W exp(iβ)c_k,  k ≠ j.  (1)

Here W > 0 and β are the strength and phase of a reciprocal coupling, and ω_j is the free-running frequency at the common power p₀. The net damping is linear in power, G(p) = Γp(p − p₀)/p₀, with Γp > 0. The dimensionless nonlinearity is

ν = N p₀/Γp,

and ν > 0 means that the frequency rises with power. Propagation is taken as instantaneous for the slow envelope; the carrier phase gained on the way is contained in β.

The locking condition

Let ψ = φ₁ − φ₂ and Δ = ω₁ − ω₂. For W√(1+ν²) ≪ Γp and |Δ| ≪ Γp the powers follow the phases. To first order in W, the power equation dp_j/dt = −2Γp(p_j − p₀) + 2p₀W cos(β + φ_k − φ_j) then gives

p_j − p₀ = (p₀W/Γp) cos(β + φ_k − φ_j).

Inserted in the phase equation, this yields

dφ_j/dt = −ω_j + W[sin(β + φ_k − φ_j) − ν cos(β + φ_k − φ_j)]
 = −ω_j + W√(1+ν²) sin(β′ + φ_k − φ_j),  β′ = β − arctan ν.  (2)

Subtracting the two phase equations gives

dψ/dt = −Δ − K sin ψ,  K = 2W√(1+ν²) cos β′ = 2Wκ,  κ = cos β + ν sin β.  (3)

A stationary ψ needs sin ψ = −Δ/K. For |Δ| < |K| there are two such phases, and the one with K cos ψ > 0 is stable. The oscillators therefore lock if

|ω₁ − ω₂| < Δ_L,  Δ_L = 2W√(1+ν²) |cos(β − arctan ν)| = 2W|cos β + ν sin β|.  (4)

At equal frequencies the locked state is in phase for κ > 0 and in antiphase for κ < 0.

Dimensional analysis

The mean frequency ω̄ = (ω₁ + ω₂)/2 drops out of (1) in a frame rotating at ω̄. Rescaling both amplitudes by one factor changes p₀ and N but leaves Np₀ unchanged. What remains is Δ, W, Γp and Np₀, all of dimension 1/time, and the angle β. The locking half-width therefore has the form

Δ_L/W = Φ(ν, β, ε),  ε = W/Γp,

and (4) is its limit for ε → 0 at fixed ν: Φ = 2|cos β + ν sin β|. In this limit the half-width is proportional to W, and Γp enters through ν alone.

Detuning

For |Δ| ≪ |K| the phase offset from the locked state at equal frequencies has magnitude |Δ/K|, with a relative correction Δ²/(6K²) from the expansion of the arcsine. The relaxation rate of a small phase error is |K cos ψ| = √(K² − Δ²). It vanishes at the edge of the locking range.

Outside the range the phase slips. The time for one turn is

∫₀^{2π} dψ/(|Δ| + |K| sin ψ) = 2π/√(Δ² − K²),

so the beat frequency is Ω_b = √(Δ² − K²). With δ = |Δ| − |K|, its two limits are

δ ≪ |K|: Ω_b = √(2|K|δ) [1 + δ/(4|K|) + …],
|K| ≪ |Δ| ≪ Γp: Ω_b = |Δ| − K²/(2|Δ|) + ….

Setting the leading forms √(2|K|δ) and |Δ| equal gives Δ² − 2|K||Δ| + 2K² = 0, which has no real root. The crossover is therefore set by the scale δ ~ |K| and not by an intersection of the two forms.

Nonlinearity

At fixed β, κ is linear in ν. For cos β ≠ 0 and |ν tan β| < 1,

Δ_L = 2W|cos β| (1 + ν tan β),

with no higher terms. For sin β ≠ 0 and |ν tan β| > 1,

Δ_L = 2W|ν sin β| [1 + 1/(ν tan β)].

The crossover lies at |ν tan β| = 1. If ν tan β = +1 there, the two contributions add and double the width. If ν tan β = −1, they cancel and the width (4) vanishes.

The largest width over all β is 2W√(1+ν²). It tends to 2W(1 + ν²/2) for small |ν| and to 2W[|ν| + 1/(2|ν|)] for large |ν|. The best coupling phase β = arctan ν moves from ν near zero to π/2 − 1/ν for large positive ν.

Coupling phase

Around the best phase, β = arctan ν + x, the width falls quadratically:

Δ_L = 2W√(1+ν²) (1 − x²/2 + …).

Around a node, β = arctan ν + π/2 + x, it rises linearly:

Δ_L = 2W√(1+ν²) |x| (1 − x²/6 + …).

Half of the largest width is reached at a distance π/3 from the best phase. For small β, κ = 1 + νβ − β²/2 + …, so the nonlinear part equals the direct part at |β| = 1/|ν| when |ν| ≫ 1.

Finite coupling: correction to the width

The limit ε → 0 can be relaxed by keeping the power difference. Write q_j = p_j/p₀ and r = √(q₂/q₁). The stationary states of (1) satisfy

q₁ − 1 = ε r cos(β − ψ),  q₂ − 1 = (ε/r) cos(β + ψ),
Δ = W√(1+ν²) [r sin(β′ − ψ) − r⁻¹ sin(β′ + ψ)].  (5)

To first order in ε, ln r = −ε sin β sin ψ, and therefore

−Δ/(2W√(1+ν²)) = cos β′ sin ψ + ε sin β sin β′ sin ψ cos ψ + O(ε²).  (6)

The first-order term vanishes at ψ = π/2, where the leading term peaks. The correction to the width is thus of second order and has two parts. The peak moves by ε sin β tan β′, which raises the maximum by ε² sin²β sin²β′/(2 cos β′). At ψ = π/2 the bracket in (5) equals −(r + 1/r) cos β′, which raises it by ε² sin²β cos β′/2. The sum is

Δ_L = 2W√(1+ν²) |cos β′| [1 + ε² sin²β/(2 cos²β′) + …].  (7)

The expansion (7) requires ε|sin β sin β′| ≪ |cos β′| and so fails near a node. At the node itself cos β′ = 0, |sin β′| = 1 and |sin β| = 1/√(1+ν²). The second term of (6) then sets the width, with |sin ψ cos ψ| at most 1/2:

Δ_L(node) = W²/Γp to leading order in ε.  (8)

The scaling changes from W to W², and ν drops out. The linear law near the node equals (8) at |x| = ε/(2√(1+ν²)), which is the crossover. In the limit ε → 0 at fixed ν the powers still follow ψ, so the dynamics is a flow on a circle, and its simple stationary points are alternately stable and unstable. The stationary states counted here therefore include a stable one.

Finite coupling: stability at equal frequencies

For Δ = 0 the state ψ = 0 has equal powers with G = W cos β. Let Γ = Γp + W cos β, which must be positive for the power to be positive. The common power relaxes at the rate 2Γ. For small deviations of a = ln√(p₁/p₂) and of ψ, equation (1) gives

da/dt = −2(Γ + W cos β)a + 2W sin β ψ,
dψ/dt = −2(νΓ + W sin β)a − 2W cos β ψ.  (9)

The trace is −2Γ − 4W cos β and the determinant is 4(ΓWκ + W²). The in-phase state is stable if

Γ + 2W cos β > 0 and Γκ + W > 0.  (10)

The antiphase state follows from β → β + π, which reverses the signs of cos β, sin β and κ.

Weak coupling, ε ≪ 1. The second condition becomes κ > −ε for the in-phase state and κ < ε for the antiphase state. Both are stable in the window |κ| < ε around a node. Outside it the sign of κ selects one state, as in (3).

Strong coupling, ε ≫ 1. The first condition reads cos β > −Γp/(3W) for the in-phase state and cos β < Γp/(3W) for the antiphase state. For cos β > 0 the antiphase state is thus excluded once W > Γp/(3 cos β). The in-phase state is then stable if cos β (cos β + ν sin β) + 1 + κ/ε > 0. For cos β < 0 the roles are exchanged. The sign of cos β now decides which state is excluded; the other is stable if it also meets the second condition in (10).

Between these limits the approach to the in-phase state can change character, depending on β and ν. The squared trace minus four times the determinant is

4[Γ² − 4W sin β (νΓ + W sin β)].  (11)

A positive value means relaxation without oscillation, with two real decay rates, when the state is stable; a negative value means damped oscillation of phase and power. For sin β > 0 and ν > 0 the crossover is at

W/Γ = [√(1+ν²) − ν]/(2 sin β),  (12)

which tends to 1/(2 sin β) for small ν and to 1/(4ν sin β) for large ν. Since W/Γ = ε/(1 + ε cos β), this value is reached at a finite ε if its product with cos β is below 1.

Drive

Let the natural damping be Γ_G(1 + Qp) and the spin-torque gain ζΓ_G(1 − p), where ζ is the current divided by its threshold value. Then G is linear in p, as assumed, and for ζ > 1

p₀ = (ζ − 1)/(ζ + Q),  Γp = Γ_G(ζ − 1),  ν = N/[Γ_G(ζ + Q)].  (13)

Take W, β, N, Q and Γ_G as fixed while ζ varies.

Near threshold ν = ν₁[1 − (ζ − 1)/(1 + Q) + …] with ν₁ = N/[Γ_G(1 + Q)], while ε = W/[Γ_G(ζ − 1)] diverges. The power relaxation rate 2Γp equals the largest phase rate 2W√(1+ν²) at, to leading order, ζ − 1 = W√(1+ν₁²)/Γ_G. Condition (4) requires ζ − 1 to be large against this value.

Far above threshold ν = (N/Γ_Gζ)(1 − Q/ζ + …), and the half-width tends to 2W|cos β + (N/Γ_Gζ) sin β|. If N tan β < 0, the leading width passes through zero at the drive

ζ_n = −(N/Γ_G) tan β − Q,  (14)

provided that ζ_n > 1. The state selected at equal frequencies changes there between in phase and antiphase.

Separation

Let the coupling be an outgoing cylindrical spin wave with wavenumber k and amplitude attenuation length L:

W(d) = W_r √(d_r/d) exp[−(d − d_r)/L],  β = kd,  (15)

where W_r is the strength at the reference distance d_r and the launch phase is assumed to be zero. With the convention exp(−iωt), an outgoing wave has the phase +kd. The logarithmic slope of the envelope 2W√(1+ν²) is

−d ln W/d ln d = 1/2 + d/L.

For d ≪ L the envelope follows d^(−1/2)(1 − d/L + …) up to a constant factor. For d ≫ L the exponential dominates. The two parts of the slope are equal at d = L/2.

Within the envelope the width has nodes at kd_n = arctan ν + π/2 + nπ, half a wavelength apart. Close to a node Δ_L = 2W√(1+ν²) k|d − d_n|, until the floor (8) is reached.

The phase β also depends on the locked frequency Ω. Averaging the two equations (2) gives

Ω = ω̄ − W√(1+ν²) sin β′ cos ψ,

so |Ω − ω̄| ≤ W√(1+ν²). For a dispersion linearised about ω̄ with group velocity v_g, the phase changes by at most W√(1+ν²) d/v_g.

Numbers for two nanocontacts

The model system is a pair of nanocontacts on a NiFe film at a separation of 500 nm. All film and contact parameters are assumed, so the results are those of the model: Γ_G = 5 × 10⁸ s⁻¹, N = 6 × 10⁹ s⁻¹, Q = 1, ζ = 2, wavelength 210 nm, L = 1000 nm, v_g = 2000 m/s, and W_r = 4 × 10⁷ s⁻¹ at d_r = 100 nm.

Equations (13) and (15) give Γp = 5.00 × 10⁸ s⁻¹, ν = 4, W = 1.20 × 10⁷ s⁻¹ and β = 15.0 rad. The expansion parameters are ε = 0.0240 and W√(1+ν²)/Γp = 0.0989.

Locking. With κ = 1.99, the half-width is Δ_L = 4.77 × 10⁷ s⁻¹, or Δ_L/2π = 7.59 × 10⁶ Hz. At equal frequencies the contacts lock in phase. Setting ν = 0 at the same W and β would give 2.80 × 10⁶ Hz and antiphase locking. The relative correction in (7) is 5.7 × 10⁻⁴. The frequency dependence of β shifts it by at most 0.012 rad, which changes κ by at most a fraction 0.026.

Separation. The same parameters give:

d = 250 nm: W = 2.18 × 10⁷ s⁻¹, Δ_L/2π = 2.83 × 10⁷ Hz, in phase
d = 500 nm: W = 1.20 × 10⁷ s⁻¹, Δ_L/2π = 7.59 × 10⁶ Hz, in phase
d = 1000 nm: W = 5.14 × 10⁶ s⁻¹, Δ_L/2π = 6.41 × 10⁶ Hz, antiphase

The nearest node lies at d_n = 516.8 nm, a shift of 16.8 nm. There the floor (8) gives Δ_L/2π = 4.3 × 10⁴ Hz. The linear law meets this floor at a distance of 0.094 nm from the node.

Coupling strength. At the β of this pair, relaxation to the in-phase state turns oscillatory at W/Γp = 0.0849, and the in-phase state loses stability at W/Γp = 1/(3|cos β|) = 0.455. The pair lies below both crossovers.

Drive. The rates of power and phase become equal near ζ − 1 = 0.146. The leading width vanishes at ζ_n = 10.1. Between these two drives the pair goes from a regime in which the powers no longer follow the phases to one in which the direct and the nonlinear coupling cancel.